# Why LDA and GGA overestimate the polarizability of hydrogen chains

## What symmetry allows

Consider a long chain of identical H2 units with period \(a\) along \(z\), in a static field that adds \(Fz\) to the potential energy of each electron. Let the chain have a finite gap, and let the field be weak. A shift by one period changes the perturbation by the constant \(Fa\), and a constant potential does not alter the density of a system with a fixed electron number. Far from the ends, the first-order density change \(\delta n\) therefore has the period of the chain. The first-order exchange-correlation (xc) potential may differ from cell to cell by a constant, so its general form is

\[
\delta v_{xc}(\mathbf r)=\kappa Fz+F\,p(\mathbf r),\qquad p(\mathbf r+a\hat z)=p(\mathbf r).
\]

Here \(\kappa\) is a pure number. If it is negative, the xc potential works against the field from one cell to the next.

In LDA, \(v_{xc}(\mathbf r)\) is a function of the density at \(\mathbf r\); in a GGA it also depends on the first and second derivatives there. Since \(n\) and \(\delta n\) are periodic in the interior, so is \(\delta v_{xc}\), and

\[
\kappa_{\rm LDA}=\kappa_{\rm GGA}=0 .
\]

No choice of GGA enhancement factor changes this. The Hartree potential brings no net drop either. Each neutral cell acquires a dipole whose potential on the axis falls off as the inverse square of the distance. The sum over cells converges absolutely and is unchanged by a shift of one period. In the interior of a long chain, an LDA or GGA functional thus leaves the external drop \(Fa\) per cell in place. Exact exchange is not bound by this argument, because its potential depends on the orbitals of the whole chain.

## What happens, and how large it is

The chains have a bond of 2 bohr within each unit and a gap of 3 bohr between units, so \(a=5\) bohr. Hartree atomic units are used, with polarizabilities in bohr³. By inversion symmetry the dipole is odd in the field, \(\mu=\alpha F+O(F^3)\), and \(\alpha\) follows from the dipole at \(F=0.0005\). Unless another basis is named, the calculations use 6-31G**, which has no diffuse functions. LDA means Slater exchange with PW92 correlation, and PBE represents the GGAs.

| Chain | HF | LDA | PBE | LDA/HF | PBE/HF |
|---|---|---|---|---|---|
| H2 | 11.3 | 10.8 | 10.6 | 0.96 | 0.93 |
| H4 | 30.6 | 34.0 | 32.9 | 1.11 | 1.07 |
| H6 | 54.4 | 67.7 | 64.7 | 1.24 | 1.19 |
| H8 | 80.5 | 108.6 | 102.9 | 1.35 | 1.28 |
| H10 | 107.5 | 154.2 | 145.0 | 1.43 | 1.35 |
| H12 | 135.2 | 202.8 | 189.6 | 1.50 | 1.40 |

In this basis the overestimate relative to Hartree-Fock (HF) begins at H4. For H2, LDA and PBE lie slightly below HF, but that order depends on the basis: with aug-cc-pVTZ, which has diffuse functions, LDA is 4% above HF. The ratio rises at every step of the table, and for H12 the LDA value is 50% too high relative to HF: 30.1 Å³ against 20.0 Å³.

The ratio cannot rise without limit while the gap stays finite. Each added interior unit then contributes a fixed amount, and the ratio of the totals tends to the ratio of these contributions. From H10 to H12, LDA gains 48.6 and HF 27.7, a ratio of 1.76. From H8 to H10 the gains are \(154.19-108.57=45.6\) and \(107.54-80.45=27.1\), a ratio of 1.68. The increments have not settled, so these chains do not fix the limiting ratio.

HF omits correlation and is not the true answer. For H8, coupled cluster with single and double excitations (CCSD) gives 68.8 in the same basis, obtained from the energies at \(F=0\) and \(F=0.003\) through \(E(F)-E(0)\simeq-\tfrac12\alpha F^2\). Relative to that value HF is 17% too high, PBE 50% and LDA 58%. CCSD itself omits connected triple and higher excitations.

## How the response potential enters

For real orbitals and doubly occupied levels, let \(i,j\) label occupied and \(a,b\) virtual Kohn-Sham orbitals (as an index, \(a\) is not the period). A change \(\delta v_s\) of the total potential mixes virtual orbitals into occupied ones:

\[
\delta\phi_i=\sum_a U_{ia}\phi_a,\qquad
U_{ia}=-\frac{\langle a|\delta v_s|i\rangle}{\varepsilon_a-\varepsilon_i}.
\]

The density is \(n=2\sum_i\phi_i^2\). Its change carries a factor 2 for spin and another 2 from differentiating the square:

\[
\delta n=4\sum_{ia}U_{ia}\,\phi_i\phi_a .
\]

The potential change consists of the field, the Hartree response and the xc response,

\[
\delta v_s(\mathbf r)=Fz+\int\frac{\delta n(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r'+\delta v_{xc}(\mathbf r).
\]

For LDA, \(\delta v_{xc}=f_{xc}\,\delta n\), where \(f_{xc}\) is the density derivative of \(v_{xc}\). Taking the matrix element between \(i\) and \(a\), and inserting \(\delta n\), gives

\[
\langle a|\delta v_s|i\rangle=Fz_{ia}+4\sum_{jb}K_{ia,jb}U_{jb},
\]
\[
K_{ia,jb}=\iint\frac{\phi_i\phi_a(\mathbf r)\,\phi_j\phi_b(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r'+\int f_{xc}\,\phi_i\phi_a\phi_j\phi_b\,d^3r .
\]

The left side equals \(-(\varepsilon_a-\varepsilon_i)U_{ia}\). With \(\Delta\) the diagonal matrix of orbital energy differences, the equation becomes \((\Delta+4K)U=-Fz\). The electronic charge is \(-1\), so the induced dipole is \(-\int z\,\delta n\,d^3r=-4z^TU\), and

\[
\alpha=4\,z^T(\Delta+4K)^{-1}z .
\]

For H12 with LDA this gives 202.8, in agreement with the finite-field value.

The sign of the LDA kernel matters. Exchange has the energy density \(-Cn^{4/3}\) with \(C>0\). Two derivatives give \(f_x=-\tfrac49Cn^{-2/3}<0\). With PW92 correlation included, \(f_{xc}\) was tested to be negative throughout the H12 density, apart from its negligible far tail. The xc part of \(K\) is then negative: for any vector \(x\) it contributes \(\int f_{xc}\left(\sum_{ia} x_{ia}\phi_i\phi_a\right)^2d^3r\le0\). For a positive definite matrix \(M\),

\[
z^TM^{-1}z=\max_x\left(2x^Tz-x^TMx\right),
\]

because the bracket is stationary at \(x=M^{-1}z\), where it takes the value on the left. Lowering \(M\) raises the bracket for every \(x\), and so raises the maximum. As long as the response matrix stays positive definite, the LDA kernel increases the polarizability. On the LDA orbitals of H12, the Hartree response alone gives 178.7, and the LDA kernel raises this to 202.8. Where electrons accumulate, the LDA potential becomes more attractive and draws in more of them.

## Why exact exchange opposes the field

A small model shows where the opposing drop comes from. Take two dimers with one orbital per site and four electrons. The hopping within each dimer is \(-T\), and a weak link \(-t\) joins the inner sites. Two electrons on neighbouring sites of the same dimer repel with energy \(V\); there is no interaction between the dimers. A bias \(u\) places the left dimer at \(-u/2\) and the right one at \(+u/2\).

In an isolated dimer the bonding orbital has amplitude \(1/\sqrt2\) on each site. Its double occupation gives the off-diagonal density matrix element \(P_{12}=2\cdot\tfrac12=1\). HF exchange adds \(-VP_{12}/2=-V/2\) to the hopping, and the gap between bonding and antibonding levels is twice the total hopping:

\[
\Delta_{\rm HF}=2T+V .
\]

A local potential can shift site energies but cannot change the hopping. Its gap is \(\Delta_s=2T\).

The link couples the bonding orbital of one dimer to the antibonding orbital of the other with strength \(t/\sqrt2\sqrt2=t/2\). An electron moving from right to left needs the energy \(\Delta-u\), and one moving from left to right needs \(\Delta+u\). The squared first-order amplitude, times two for spin, gives the net number of electrons moved to the left:

\[
q=2\left(\frac t2\right)^2\left[\frac1{(\Delta-u)^2}-\frac1{(\Delta+u)^2}\right]
=\frac{t^2}{2}\,\frac{4\Delta u}{(\Delta^2-u^2)^2}\simeq\frac{2t^2u}{\Delta^3}.
\]

The last form holds for \(u\ll\Delta\). Mixing between the two occupied orbitals moves no charge, because both are full.

Now require that a local potential reproduce the HF site densities. Its smaller gap would let too much charge through, so its bias \(u_s\) must be smaller than \(u\):

\[
\frac{2t^2u_s}{\Delta_s^3}=\frac{2t^2u}{\Delta_{\rm HF}^3}
\quad\Rightarrow\quad
u_s=u\left(\frac{\Delta_s}{\Delta_{\rm HF}}\right)^3 .
\]

The Hartree potential changes the bias only at order \(t^2\). To leading order the reduction must come from exchange, whose local potential contributes the step

\[
u_x=u_s-u=-u\left[1-\left(\frac{\Delta_s}{\Delta_{\rm HF}}\right)^3\right].
\]

This is the field-counteracting term. For \(V=T\) the cancelled fraction is \(1-(2/3)^3=0.704\), and for \(V=T/2\) it is \(1-(4/5)^3=0.488\). Numerical inversion of self-consistent HF densities confirms both. The fraction depends on the condition set for the local potential. If the potential is chosen to make the HF energy stationary, as in the next section, instead of reproducing the HF densities, the model gives 0.60 for \(V=T\) and 0.43 for \(V=T/2\). The step has the same sign but is smaller. For \(V\to0\) the two gaps coincide and the step vanishes. A potential that is a function of the local site density cannot produce the step at this order, since the densities change only by terms of order \(t^2u\).

The cube belongs to this model and to the matching of densities, and should not be applied to the hydrogen chain. There, electrons on different units interact, and the attraction between a moved electron and the hole it leaves lowers the cost of transfer. What can carry over is the mechanism: nonlocal exchange makes transfer between units costly through its orbital structure, and a local potential can achieve part of the same restraint through a step.

## A local exchange potential for the real chain

HF exchange is an operator, so it has no potential that can be set beside that of LDA. The fair partner is the optimized effective potential (OEP): the local \(v_x\) whose orbitals make the HF energy stationary. If the total potential changes by \(\lambda g(\mathbf r)\), then \(U_{ia}=-\lambda g_{ia}/(\varepsilon_a-\varepsilon_i)\), and the energy changes by \(4\sum_{ia}F_{ia}U_{ia}\), where \(F_{ia}\) is the Fock matrix. The Kohn-Sham matrix has no occupied-virtual elements in its own orbitals. Subtracting it leaves \(F_{ia}=(\hat K_x-v_x)_{ia}\), with \(\hat K_x\) the HF exchange operator. Stationarity requires, for every trial potential \(g\),

\[
\sum_{ia}\frac{(v_x-\hat K_x)_{ia}\,g_{ia}}{\varepsilon_a-\varepsilon_i}=0 .
\]

For H2 the solution is known. With one doubly occupied orbital, \(v_H=2\int\phi^2(\mathbf r')/|\mathbf r-\mathbf r'|\,d^3r'\), and \(\hat K_x\phi=-\tfrac12v_H\phi\). The choice \(v_x=-v_H/2\) satisfies the equation term by term, and OEP and HF must have the same polarizability. Both give 11.31. Within a single unit, then, exact exchange does not oppose the field: \(\delta v_x=-\tfrac12\delta v_H\) cancels half of the Hartree screening and helps the field. In longer chains, exact exchange can oppose the field from one unit to the next.

For longer chains \(v_x\) is expanded in the Fermi-Amaldi potential \(-v_H/N\), with \(N\) the number of electrons, plus two Gaussians per atom, with weak regularization. The OEP polarizability is 85.8 for H8 and 146.9 for H12. These values depend on the expansion. A larger one has four s Gaussians per atom (exponents 0.1, 0.3, 0.9 and 2.7) and two p Gaussians along the chain (0.2 and 0.7). It gives about 80 for H8 and 133 for H12, slightly below HF. It also lowers the energy, as a better OEP should. In a small orbital basis, however, a flexible potential is poorly determined: different potentials can give nearly the same energy.

The drop between the two central units can be read off with a bonding function \(b\) on each, the normalized sum of the s functions of its two atoms:

\[
d=\frac{\langle b_R|\delta v|b_R\rangle-\langle b_L|\delta v|b_L\rangle}{Fa}.
\]

The subscripts \(R\) and \(L\) mark the units at larger and smaller \(z\). The applied potential has \(d=+1\). In a long chain the xc part tends to \(\kappa\), since the periodic term cancels in the difference.

| Chain | LDA | PBE | OEP |
|---|---|---|---|
| H4 | +0.048 | +0.042 | −0.25 |
| H8 | +0.015 | +0.013 | −0.51 |
| H12 | +0.007 | +0.006 | −0.59 |

The LDA and PBE drops are small and have the sign that helps the field. They fade with length, as the symmetry argument requires; their sign is not fixed by that argument. The OEP drop opposes the field in all three chains. The table uses the two-Gaussian expansion; the larger one gives about −0.3 for H8 and −0.4 for H12. The sign is the same, but the size of the drop is uncertain.

## Does the response potential cause the error?

LDA and OEP also differ in their field-free orbitals. Exchanging ingredients shows what each contributes for a given expansion of \(v_x\). Holding the OEP exchange response fixed as part of the drive, with \(w=\delta v_x/F\), gives

\[
\alpha=4\,z^T(\Delta+4K_H)^{-1}(z+w),
\]

where \(K_H\) is the Hartree part of \(K\). For H12 with the two-Gaussian expansion, the four combinations are:

| Orbitals | LDA response | OEP response |
|---|---|---|
| LDA | 202.8 | 151.3 |
| OEP | 192.0 | 146.9 |

The full difference is \(202.8-146.9=55.9\). On LDA orbitals, replacing the response removes \(202.8-151.3=51.5\), or 92% of it. On OEP orbitals, the response accounts for \(192.0-146.9=45.1\), or 81%. This division does not survive a change of expansion. With the larger one, LDA orbitals with the OEP response give about 185, and OEP orbitals with the LDA response give about 130, while OEP itself gives about 133. The field-free orbitals then account for most of the difference. The drop against the field is present in both expansions, but its share of the LDA error remains open. The program's tests of this share, and the word "mainly" in its opening comment, apply to the two-Gaussian expansion only.

In the two-Gaussian expansion, the 51.5 has two parts. Removing the LDA kernel lowers \(\alpha\) from 202.8 to 178.7, and adding the OEP response lowers it further to 151.3. The two steps are 24.1 and 27.4. They do not separate two errors of LDA: in an isolated H2 exact exchange helps the field too, so a helping kernel is not in itself a fault, and in this expansion the 27.4 is the net of a helping part within the units and counteracting steps between them. With the larger expansion the OEP response raises 178.7 to about 185, so even the sign of this net effect is not settled.

The OEP response is not a uniform ramp. A ramp of slope \(-0.59\) along the whole chain would reduce 178.7 to \(0.41\times178.7\simeq73\), far below 151.3. In the two-Gaussian expansion, the response potential on the axis helps the field between the two nuclei of each unit and opposes it across the gaps. The larger expansion also opposes the field across the gaps, but does not help it within every unit, so the detailed shape of the response is not settled.

Correlation is not the source of the error. With exchange alone, LDA gives 209.7 for H12, further from HF than the full LDA value.

With two Gaussians per atom, OEP remains 9% above HF for H12, and its field-free energy lies 16 millihartree above that of HF. With the larger expansion the polarizability is 2% below HF, and the energy difference is only about 2 millihartree. The 9% is therefore no measure of what a local potential can achieve.

## Limits of the effect

When the units are moved far apart, the link \(t\) vanishes and with it the charge transfer. What remains is electrostatics. For two units treated as point dipoles on a common axis, each feels the field of the other, \(2p/a^3\), so that

\[
p=\alpha_1\left(F+\frac{2p}{a^3}\right)\quad\Rightarrow\quad
\alpha_{\rm pair}=\frac{2p}{F}=\frac{2\alpha_1}{1-2\alpha_1/a^3}.
\]

As \(a\to\infty\) this becomes \(2\alpha_1\), and the LDA/HF ratio returns to its H2 value, 0.96 in this basis. At \(a=5\) bohr, \(\alpha_1=11.31\) gives 27.6 for HF, and \(\alpha_1=10.82\) gives 26.2 for LDA. The computed H4 values exceed these by 2.9 and 7.8. Part of this difference is a basis effect, since in H4 each unit can also use the functions of its neighbour. With aug-cc-pVTZ the same estimate puts LDA 5% above HF, while the computed H4 values differ by 17%. Point dipoles are crude at this distance, but the dipole coupling of separately polarized units does not appear to explain most of the LDA excess, and charge transfer is the natural candidate for the rest.

In the opposite limit, equal spacing, the orbital gap of the LDA or GGA chain tends to close with length. The polarizability per unit then need not converge, and the symmetry argument, which assumes a finite gap, loses its basis. Strong fields are excluded as well: the drop along the whole chain must remain small compared with the gap.

## What to do about it

Compute a series of lengths. A small error for one unit says nothing about the chain: in the 6-31G** basis, LDA is 4% below HF for H2 and 50% above it for H12. The increment per added unit shows the trend sooner than the total does.

Do not expect another GGA to supply the missing drop. PBE lowers the H12 excess over HF from 50% to 40%, but its central drop is as good as absent, and the symmetry argument extends this to every GGA.

A potential built only from the local density and its derivatives cannot supply this drop. Nonlocal exchange between units can restrain the charge transfer, either as an operator, as in HF, or through an orbital-dependent potential, as in OEP. A global hybrid includes a fraction of this exchange, and a range-separated hybrid with full exact exchange at long range includes its long-range part. Both should reduce the error by the mechanism above, but neither was computed here, and their accuracy has to be checked for the system at hand. Where the absolute value matters, a correlated wavefunction calculation on the shorter chains is needed, since HF is itself 17% above CCSD for H8. The numerical output below gives the tabulated values with more digits.

## Table of computed values

```
bond 2.0 bohr, gap 3.0 bohr, cell 5.0 bohr, field 0.0005 au
basis 6-31G**; polarizabilities alpha_zz in bohr^3
dimers V/T=0.5: cancelled fraction 0.4879 (inversion), 0.4880 (formula)
dimers V/T=1.0: cancelled fraction 0.7037 (inversion), 0.7037 (formula)
H2 alpha: HF 11.31, LDA 10.82, PBE 10.56, OEP 11.31
H4 alpha: HF 30.56, LDA 33.99, PBE 32.85, OEP 30.43
H6 alpha: HF 54.43, LDA 67.70, PBE 64.73, OEP 55.88
H8 alpha: HF 80.45, LDA 108.57, PBE 102.87, OEP 85.77
H10 alpha: HF 107.54, LDA 154.19, PBE 145.00, OEP 116.42
H12 alpha: HF 135.19, LDA 202.80, PBE 189.56, OEP 146.87
H2 ratio to HF: LDA 0.956, PBE 0.934, OEP 1.000
H4 ratio to HF: LDA 1.112, PBE 1.075, OEP 0.996
H6 ratio to HF: LDA 1.244, PBE 1.189, OEP 1.027
H8 ratio to HF: LDA 1.350, PBE 1.279, OEP 1.066
H10 ratio to HF: LDA 1.434, PBE 1.348, OEP 1.083
H12 ratio to HF: LDA 1.500, PBE 1.402, OEP 1.086
alpha(H12)-alpha(H10), bohr^3: HF 27.65, LDA 48.61, PBE 44.55, OEP 30.45
H8 alpha CCSD: 68.77 bohr^3
H8 alpha OEP, other potential basis: 86.37 bohr^3
H4 alpha LDA, finer grid: 33.99 bohr^3
central drop of xc potential / (F*cell); applied field gives +1:
H4 drop: LDA +0.0476, PBE +0.0424, OEP -0.2491
H8 drop: LDA +0.0152, PBE +0.0134, OEP -0.5072
H12 drop: LDA +0.0073, PBE +0.0062, OEP -0.5881
H12, alpha in bohr^3 from linear response:
  LDA orbitals, LDA kernel: 202.76
  LDA orbitals, Hartree response only: 178.66
  LDA orbitals, OEP exchange response: 151.27
  OEP orbitals, LDA kernel: 191.95
  OEP orbitals, OEP exchange response: 146.87
H12 alpha, exchange-only LDA, finite field: 209.72 bohr^3
H12 orbital gap, hartree: HF 0.4862, LDA 0.1682, OEP 0.1740
H12 zero-field energy OEP-HF: 15.599 millihartree
H12 alpha in angstrom^3: HF 20.03, LDA 30.05, PBE 28.09
```
